# Switching temperatures of a magnetic bit under linear heating

A single-domain magnetic bit has uniaxial anisotropy \(K\), volume \(V\) and magnetization \(M_s\). A constant field opposes its magnetization; \(h\), with \(0<h<1\), is the ratio of this field to the anisotropy field \(B_K=2K/M_s\). The bit is heated as \(T=T_0+rt\), with \(r>0\), and the temperature of its first reversal is recorded. SI-based device units are used, with energies in eV.

While the bit is in its initial state, its escape rate is taken to be

\[
k(T)=f_0e^{-E/k_BT},
\]

with constant attempt frequency \(f_0\) and, until part (f), constant barrier \(E\). This requires \(E\gg k_BT\) and heating slow enough for the magnetization to stay in thermal equilibrium inside its well. Return jumps are neglected, and all bits are identical.

## (a) From escape rate to distribution

**Find the barrier for coherent rotation, the probability \(S(T)\) that the bit has not switched, and the density \(p(T)\) of switching temperatures.**

Let \(u\) be the cosine of the angle between the magnetization and its initial direction. The energy is

\[
U(u)=KV(1-u^2+2hu).
\]

The initial state \(u=1\) has energy \(2hKV\). The maximum, where \(-2u+2h=0\), lies at \(u=h\) and has energy \((1+h^2)KV\). The difference is

\[
E=KV(1-h)^2 .
\]

In a time \(dt\) a surviving bit escapes with probability \(k\,dt\), so \(dS=-kS\,dt\). Since \(dt=dT/r\),

\[
S(T)=e^{-H(T)},\qquad H(T)=\frac1r\int_{T_0}^{T}k(T')\,dT',
\qquad p=-\frac{dS}{dT}=\frac{k}{r}\,e^{-H}.
\]

To evaluate \(H\), substitute \(y'=E/k_BT'\), so that \(dT'=-(E/k_B)\,dy'/y'^2\). The minus sign reverses the limits. With \(y=E/k_BT\) and \(y_0=E/k_BT_0\),

\[
H=\Lambda\int_y^{y_0}\frac{e^{-y'}}{y'^2}dy'
=\Lambda\left[\frac{\mathrm E_2(y)}{y}-\frac{\mathrm E_2(y_0)}{y_0}\right],
\qquad \Lambda=\frac{f_0E}{k_Br}.
\]

Here \(\mathrm E_2(y)=\int_1^\infty s^{-2}e^{-ys}ds\); putting \(y'=ys\) shows that \(\int_y^\infty y'^{-2}e^{-y'}dy'=\mathrm E_2(y)/y\).

## (b) The peak

**Locate the maximum of \(p(T)\) and show that it is unique.**

From \(\ln p=\ln k-\ln r-H\),

\[
\frac{d\ln p}{dT}=\frac{E}{k_BT^2}-\frac{k(T)}{r}.
\]

The first term is the growth of the escape rate, the second the loss of bits still available to switch. Multiplication by \(T^2>0\) gives \(E/k_B-T^2k/r\), which falls steadily from a positive value at low \(T\) to negative values at high \(T\). It has one zero, and this zero is a maximum of \(p\). If it lies below \(T_0\), the density simply decreases from the start of the ramp. Otherwise \(T_0\) changes the height of \(p\) but not the peak position.

Set \(x=E/k_BT_p\). Because \(E/k_BT_p^2=k_Bx^2/E\), the peak condition becomes

\[
\frac{k_Bx^2}{E}=\frac{f_0}{r}e^{-x}
\quad\Longrightarrow\quad x^2e^x=\Lambda .
\]

Taking the positive square root and halving gives \((x/2)e^{x/2}=\sqrt\Lambda/2\). The principal Lambert function \(W\) solves \(We^W=\) argument, so

\[
x=2W\!\left(\frac{\sqrt\Lambda}{2}\right),\qquad
T_p=\frac{E}{2k_BW(\sqrt\Lambda/2)} .
\]

## (c) Dependence on heating rate

**In what sense is the peak logarithmic in \(r\)?**

Solving the peak condition for \(r/T_p^2\) and taking logarithms gives the Kissinger relation

\[
\ln\frac{r}{T_p^2}=\ln\frac{f_0k_B}{E}-\frac{E}{k_BT_p}.
\]

The numerical value of \(r/T_p^2\) in fixed units is understood. Within this model, a plot against \(1/T_p\) is a straight line of slope \(-E/k_B\).

For \(T_p\) itself, write \(\ell=\ln(r/r_0)\), with \(r_0\) a reference rate. Since \(\ln\Lambda=x+2\ln x\) and \(d\ln\Lambda=-d\ell\),

\[
-d\ell=\left(1+\frac2x\right)dx
\quad\Longrightarrow\quad \frac{dx}{d\ell}=-\frac{x}{x+2}.
\]

Using \(T_p=E/(k_Bx)\),

\[
\frac{dT_p}{d\ell}=-\frac{T_p}{x}\frac{dx}{d\ell}=\frac{T_p}{x+2}.
\]

Near \(r_0\), where the peak is \(T_{p0}\) and \(x=x_0\), this gives the logarithmic law

\[
T_p(r)\simeq T_{p0}\left[1+\frac{\ln(r/r_0)}{x_0+2}\right].
\]

It is local, because \(x\) also changes with \(r\). A second differentiation gives

\[
\frac{d^2T_p}{d\ell^2}
=\frac{T_p}{(x+2)^2}+\frac{T_px}{(x+2)^3}
=\frac{2T_p(x+1)}{(x+2)^3}>0 .
\]

The quadratic term in \(\ell\) is therefore \((x_0+1)\ell/(x_0+2)^2\) times the linear one, and the law requires \(|\ell|\ll x_0\).

The reciprocal \(1/T_p=k_Bx/E\) is more nearly linear:

\[
\frac{d(1/T_p)}{d\ell}=-\frac{k_B}{E}\frac{x}{x+2},\qquad
\frac{d^2(1/T_p)}{d\ell^2}=\frac{k_B}{E}\frac{2x}{(x+2)^3}.
\]

Its quadratic term has relative size \(|\ell|/(x_0+2)^2\), smaller by the factor \(x_0+1\).

For very large \(\Lambda\), \(x=\ln\Lambda-2\ln x\approx\ln\Lambda-2\ln\ln\Lambda\). In the opposite limit \(\Lambda\to0\), the equation gives \(x\approx\sqrt\Lambda\) and \(T_p\propto\sqrt r\). There the barrier is below \(k_BT_p\), so the escape law has already failed and this limit has no physical use.

## (d) Shape of the distribution

**Find the limiting shape for \(x\gg1\), with heating started early enough that the \(y_0\) term is negligible.**

Define \(w=k_BT_p^2/E=T_p/x\) and \(z=(T-T_p)/w\). Then \(T=T_p(1+z/x)\), and

\[
x-y=x-\frac{x}{1+z/x}=\frac{z}{1+z/x}\to z
\]

at fixed \(z\). The peak condition says \(k(T_p)/r=1/w\), hence \(wk(T)/r=e^{x-y}\to e^z\).

Integration by parts gives \(\int_y^\infty y'^{-2}e^{-y'}dy'=y^{-2}e^{-y}(1-2/y+\cdots)\). Using \(\Lambda=x^2e^x\),

\[
H=\frac{x^2}{y^2}e^{x-y}\left(1-\frac2y+\cdots\right)\to e^z,
\qquad wp(T)\to\exp(z-e^z).
\]

This is a Gumbel density with its longer tail on the cold side. The corrections are of order \(1/x\): the largest error of the scaled density fell by a factor 1.98 when \(x\) was doubled from 100 to 200.

At the peak \(H\approx1-2/x\approx x/(x+2)\), so the switched fraction is about \(1-e^{-x/(x+2)}\), tending to \(1-1/e\). The half-height points of the limiting shape satisfy \(z-e^z=-1-\ln2\), and their separation is \(2.45w\).

## (e) A magnetic-memory layer

**Evaluate the results for a disc of diameter 20 nm and thickness 1.5 nm, with \(K=0.40\) MJ/m³, \(M_s=1.0\) MA/m, \(h=0.20\), \(f_0=10^9\) s⁻¹, \(T_0=300\) K and \(r=1\) K/s.**

The volume is \(\pi(20)^2(1.5)/4=471\) nm³, giving \(KV=1.176\) eV. Thus

\[
E=(0.80)^2(1.176\ \text{eV})=0.753\ \text{eV},\qquad E/k_B=8738\ \text{K}.
\]

Numerically \(\Lambda=10^9\times8738/1=8.74\times10^{12}\), and the peak equation gives \(x=23.49\). The double-logarithm estimate gives 23.01. Therefore

\[
T_p=\frac{8738}{23.49}\ \text{K}=372\ \text{K}\ (99\ ^\circ\text{C}),\qquad
w=\frac{372}{23.49}\ \text{K}=15.8\ \text{K}.
\]

The full width at half maximum is 36.7 K, compared with 38.8 K from the limiting shape. At the peak 60 % of the bits have switched. The local slope is

\[
\frac{dT_p}{d\ln r}=\frac{372.0}{25.49}\ \text{K}=14.6\ \text{K},
\]

or 33.6 K per decade. Over three decades, with all other parameters fixed, the peaks in K are:

| \(r\) (K/s) | full solution | linear in \(\ln r\) | \(1/T_p\) linear |
|---|---:|---:|---:|
| 0.1 | 341.1 | 338.4 | 341.2 |
| 1 | 372.0 | 372.0 | 372.0 |
| 10 | 408.8 | 405.7 | 409.0 |
| 100 | 453.3 | 439.3 | 454.1 |

At 100 K/s the linear law is 14 K too low, while the reciprocal law is 0.8 K too high.

Two tests bypass the peak equation. The steepest fall of the numerically integrated survival curve at 1 K/s lies at 372.04 K, in agreement with the formula. In a random simulation of 100,000 bits, the surviving fraction differed from \(e^{-H}\) by at most 0.0021, within the sampling allowance \(1.95/\sqrt{100000}=0.0062\).

## (f) A barrier that softens on heating

**Let \(E\) depend on temperature. What happens to the peak and to the barrier read from a Kissinger plot?**

Primes denote temperature derivatives. The exponent now has the derivative

\[
\frac{d}{dT}\left(-\frac{E}{k_BT}\right)=\frac{E-TE'}{k_BT^2}
=\frac{E^*}{k_BT^2},\qquad E^*=E-TE'.
\]

An interior peak therefore obeys \(E^*/k_BT_p^2=k(T_p)/r\), or

\[
\ln r=\ln(f_0k_B)-\frac{E}{k_BT_p}+2\ln T_p-\ln E^* .
\]

Since \((E^*)'=E'-E'-TE''=-TE''\), differentiation and inversion give

\[
\frac{dT_p}{d\ln r}=\frac{T_p}{X+2+T_p^2E''/E^*},\qquad X=\frac{E^*}{k_BT_p}.
\]

For the Kissinger plot, subtract \(2\ln T_p\) from \(\ln r\) and use \(d/d(1/T)=-T^2d/dT\). Its slope multiplied by \(-k_B\) is

\[
E_{\rm plot}=E^*+\frac{k_BT_p^3E''}{E^*}.
\]

When the last term is small, the plot measures \(E^*\), the zero-temperature intercept of the tangent to \(E(T)\), and not the barrier at \(T_p\).

As an estimate, take \(M_s\propto m=1-(T/T_C)^{1.5}\) and \(K\propto m^2\), with a rough \(T_C=1000\) K. The anisotropy field then varies as \(m\). At fixed applied field, and with \(\mu=m(T)/m(300\ \text K)\), the field ratio becomes \(h/\mu\), so

\[
E(T)=KV\mu^2\left(1-\frac h\mu\right)^2=KV(\mu-h)^2,
\]

where \(K\) and \(h\) are the 300 K values. At 1 K/s the peak falls by 29 K to 343 K. The barrier there is 0.673 eV, but \(E^*=1.314\) eV, and the Kissinger plot also returns 1.314 eV. Thus \(X=44.5\), and \(dT_p/d\ln r\) drops to 7.4 K, about half the constant-barrier value.

The apparent attempt frequency is \(2.6\times10^{18}\) s⁻¹. Near the peak, \(E(T)\approx E^*+E'T\), so the linear part of the barrier contributes a factor \(e^{-E'/k_B}\) to the prefactor. Here \(E'=(0.673-1.314)/343=-1.87\times10^{-3}\) eV/K, and the factor is about \(2.7\times10^9\). The small \(E''\) term in \(E_{\rm plot}\) lowers the apparent frequency by about 1 % from \(f_0\) times this factor.

This matters for retention. Combining the plotted barrier with an assumed \(f_0=10^9\) s⁻¹ would overestimate the 300 K lifetime in this field by \(\exp[(1.314-0.753)/0.02585]\), more than nine orders of magnitude.

## (g) Other limits of the example

**How large are the effects of the assumed prefactor, unequal bits and other reversal paths?**

*Prefactor.* For a field along the easy axis, damping \(\alpha\) produces the drift \(-D(1-u^2)\,d\varepsilon/du\), where \(\varepsilon=U/k_BT\), \(\gamma\) is the gyromagnetic ratio and

\[
D=\frac{\alpha\gamma k_BT}{(1+\alpha^2)M_sV}.
\]

A Boltzmann equilibrium requires the diffusion coefficient \(D(1-u^2)\). The mean time \(\tau(u)\) to reach a point beyond the barrier then obeys

\[
De^\varepsilon\frac{d}{du}\left[(1-u^2)e^{-\varepsilon}\frac{d\tau}{du}\right]=-1.
\]

Integrating twice, with no flux at \(u=1\) and absorption at \(u_a=-0.9\), gives

\[
\tau(1)=\frac1D\int_{u_a}^1\frac{e^{\varepsilon(u)}}{1-u^2}
\int_u^1e^{-\varepsilon(v)}dv\,du .
\]

Let \(\sigma=KV/k_BT\). For a high barrier, the linear rise of \(\varepsilon\) away from \(u=1\) makes the inner integral \(e^{-\varepsilon(1)}/[2\sigma(1-h)]\). The quadratic maximum at \(u=h\) makes the outer one \(e^{\varepsilon(h)}\sqrt{\pi/\sigma}/(1-h^2)\). Since \(2D\sigma=\alpha\gamma B_K/(1+\alpha^2)\), the prefactor is

\[
f=\frac{\alpha\gamma B_K}{1+\alpha^2}\sqrt{\frac\sigma\pi}\,(1-h^2)(1-h).
\]

For \(\alpha=0.01\) at 372 K this gives \(3.70\times10^9\) s⁻¹; the full double integral gives \(3.55\times10^9\) s⁻¹. Using the formula instead of \(10^9\) s⁻¹ lowers the constant-barrier peak by 19 K.

*Unequal bits.* At fixed \(r\) and \(f_0\), \(d\ln\Lambda=d\ln E\), so \(dx/d\ln E=x/(x+2)\) and

\[
\frac{d\ln T_p}{d\ln E}=1-\frac1{x+2}=\frac{x+1}{x+2}.
\]

In the constant-barrier model, a barrier 5 % higher raises the peak by 18 K. Device spread can thus rival the thermal width, and a histogram over many bits need not have the shape found in (d).

*Return jumps.* The barrier back is \(KV(1+h)^2\). With equal prefactors, the return-to-escape ratio is \(e^{-4hKV/k_BT_p}=1.8\times10^{-13}\). At \(h=0\) the ratio would be one, and first reversals would have to be distinguished from the final state.

*Other paths.* A straight domain wall swept across the disc, with exchange stiffness 10 pJ/m, meets a barrier of 1.14 eV in the same field. That is above the coherent 0.753 eV, but a rigid wall is a poor trial path here, since its width of 15.7 nm is close to the disc diameter. A gentler non-uniform tilt does slightly better. At the coherent barrier top, a small extra tilt \(\delta\) that varies across the disc changes the mean energy density by \([Aq^2-K(1-h^2)]\langle\delta^2\rangle\), where \(A\) is the exchange stiffness and \(q=3.68/d\) for the lowest such mode of a disc of diameter \(d\). With the demagnetizing energy treated as part of a local anisotropy, the bracket is negative for \(d>3.68\sqrt{A/[K(1-h^2)]}=18.8\) nm, so at 20 nm coherent rotation is no longer the lowest path. In the same approximation the non-uniform barrier is about 0.747 eV, only 1 % lower; in larger discs the difference grows. The non-local stray field shifts both the threshold and this barrier. Tunnelling is absent for exact axial symmetry. Where a departure from that symmetry allows it, the anisotropy field sets a rough temperature scale \(\hbar\gamma B_K/(2\pi k_B)=0.17\) K, far below the temperatures considered.

*Comparison with devices.* The parameters are rough typical values for the free layer of a small perpendicular CoFeB/MgO tunnel junction. At zero field and 300 K, \(KV/k_BT\) is 45.5, which is low for long retention in a large array. Here \(K\) is the effective anisotropy, left after the demagnetizing energy has been subtracted. The barrier of such a layer is not constant on heating: in the estimate of (f), which depends on the assumed \(T_C\) and on the assumed power law \(K\propto m^2\) (the shift is 22 K for \(T_C=1300\) K, 36 K for \(T_C=800\) K, and 37 K for \(K\propto m^3\) at 1000 K), softening moves the peak by 29 K and roughly halves its logarithmic slope. The value 372 K is therefore a result of the constant-barrier model, not a predicted device temperature. The numerical output lists the remaining values.

## Numbers as computed

```
Disc diameter: 20 nm
Disc thickness: 1.5 nm
Effective anisotropy K: 0.4 MJ/m^3
Magnetization: 1 MA/m
Damping: 0.01
Field / anisotropy field h: 0.2
Anisotropy field: 0.8 T
Attempt frequency f0: 1e+09 1/s
Starting temperature: 300 K
Volume: 471.2 nm^3
Zero-field barrier KV: 1.176 eV
Barrier in field E: 0.753 eV
E/kB: 8737.7 K
Mean lifetime at 300 K in field: 4458 s
Mean lifetime at 300 K, zero field: 5.811e+10 s
Lambda at 1 K/s: 8.738e+12
ln Lambda: 29.799
x at peak: 23.486
x from ln Lam - 2 ln ln Lam: 23.010
Peak Tp at 1 K/s: 372.04 K
Peak from survival curve: 372.04 K
Width parameter w: 15.84 K
Full width at half maximum: 36.66 K
Same, limiting shape: 38.75 K
Peak density: 0.02511 1/K
Fraction switched at peak: 0.6023
dTp/d(ln r): 14.60 K
Tp change per decade, local: 33.61 K
Rate (K/s): Tp | linear law | reciprocal law (K)
0.1: 341.12 | 338.43 | 341.21
1: 372.04 | 372.04 | 372.04
10: 408.84 | 405.65 | 408.99
100: 453.30 | 439.27 | 454.09
Barrier from rate plot: 0.753 eV
Simulated bits: 100000
Largest survival deviation: 0.002133
Shape error ratio, x=100 to x=200: 1.981
Softening: assumed Tc: 1000 K
Softening: peak at 1 K/s: 342.98 K
Softening: peak shift: -29.06 K
Softening: barrier at its peak: 0.6729 eV
Softening: E* = E - T E': 1.314 eV
Softening: dTp/d(ln r): 7.38 K
Softening: barrier from rate plot: 1.314 eV
Softening: f0 from rate plot: 2.64e+18 1/s
Prefactor, first passage at Tp: 3.552e+09 1/s
Prefactor, axial formula at Tp: 3.697e+09 1/s
Peak shift, axial prefactor: -18.80 K
Peak shift, barrier +5 %: 17.86 K
Return rate / escape rate at Tp: 1.8e-13
Exchange stiffness: 10 pJ/m
Wall width: 15.71 nm
Straight-wall barrier in field: 1.138 eV
Tunnelling crossover, rough: 0.17 K
```
